**Parratt recursion: single-film limit, passive bound and numerical stability**

The program computes grazing X-ray reflectivity $R=|X_0|^2$ from $X_j=(r_j+p_{j+1}^2X_{j+1})/(1+r_jp_{j+1}^2X_{j+1})$, where $X_j$ is the upward-to-downward amplitude ratio at the bottom of layer $j$, $r_j$ the interface coefficient and $p_j=e^{ik_jd_j}$, with $k_j$ the normal wave number and $d_j$ the thickness. It asserts the single-film formula against symbolically solved boundary conditions and a sum of internal reflections, and a multilayer against direct integration of the wave equation. For 300 random absorbing stacks it asserts $|X_0|\le1$ and the internal bound $|X_j|\le(|k_j|+\mathrm{Im}\,k_j)/\mathrm{Re}\,k_j$. A Ge/Si/Ge waveguide reaches $|X_1|=4.43$, so internal ratios can exceed one. For 4 µm of germanium at 0.1° the double-precision field matrices give no finite result, while the recursion gives $R=0.982$, in agreement with extended-range arithmetic. Fringes of an ideal 30 nm germanium film on silicon return its thickness within the asserted 0.5 %. The output also sizes the effects of graded interfaces, oxide, density, resolution and polarisation on the reflectivity, and gives the angle below which the beam overfills the sample. The 32.6 nm printed for the oxidised film is not a real thickness: the fit misnumbers the fringes with half-integer orders, which imply a critical angle of 0.220° instead of germanium's 0.313°.

## Numerical check

```python
"""Parratt recursion for grazing X-ray reflectivity of a layered film.

Result under test: X_j = (r_j + X_{j+1} p^2)/(1 + r_j X_{j+1} p^2), R = |X_0|^2,
with r_j = (k_j-k_{j+1})/(k_j+k_{j+1}) and p = exp(i k_{j+1} d_{j+1}).
X_j: upward/downward amplitude ratio at the bottom of layer j (0 = vacuum).
k_j: normal wave number (1/nm), Re and Im >= 0; d_j: thickness (nm).
chi_j = -2 delta_j + 2 i beta_j: permittivity minus one; time factor exp(-i w t).
Passivity bound: |X_j| <= (|k_j| + Im k_j)/Re k_j, which equals 1 in vacuum.
"""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.special import ndtr

mp.mp.dps = 50
energy_eV = 8050.0
wavelength = sc.h * sc.c / (energy_eV * sc.e) * 1e9
K = 2 * np.pi / wavelength
r_e = sc.physical_constants["classical electron radius"][0] * 1e9


def susceptibility(density, attenuation_um):
    """density in electrons/nm^3, intensity attenuation length in um."""
    delta = r_e * wavelength**2 * density / (2 * np.pi)
    beta = wavelength / (4 * np.pi * attenuation_um * 1e3)
    return -2 * delta + 2j * beta


def wave_numbers(theta_deg, chis):
    s2 = np.sin(np.radians(theta_deg))**2
    return [K * np.sqrt(s2 + chi + 0j) for chi in chis]


def parratt(theta_deg, chis, thick, pol="s"):
    """chis: vacuum, films, substrate; thick: films only. Returns X list, k list."""
    k = wave_numbers(theta_deg, chis)
    q = k if pol == "s" else [a / (1 + chi) for a, chi in zip(k, chis)]
    n_films = len(thick)
    X = [None] * (n_films + 1)
    for j in range(n_films, -1, -1):
        r = (q[j] - q[j + 1]) / (q[j] + q[j + 1])
        Z = 0.0
        if j < n_films:
            Z = X[j + 1] * np.exp(2j * k[j + 1] * thick[j])
        X[j] = (r + Z) / (1 + r * Z)
    return X, k


def reflectivity(theta_deg, chis, thick, pol="s"):
    return abs(parratt(theta_deg, chis, thick, pol)[0][0])**2


def substrate_field(X, k, thick):
    """Field at the substrate for unit incident amplitude, decaying factors only."""
    psi = 1 + X[0]
    for j, d in enumerate(thick, start=1):
        p = np.exp(1j * k[j] * d)
        psi = psi * p * (1 + X[j]) / (1 + X[j] * p**2)
    return psi


def split_waves(psi, dpsi, k0):
    return (psi + dpsi / (1j * k0)) / 2, (psi - dpsi / (1j * k0)) / 2


def matrix_march_up(k, thick, lib, number):
    """Field matrices from substrate to surface: incident and reflected amplitudes."""
    k = [number(complex(a)) for a in k]
    psi, dpsi = number(1), 1j * k[-1]
    for a, d in zip(k[-2:0:-1], thick[::-1]):
        c, s = lib.cos(a * d), lib.sin(a * d)
        psi, dpsi = c * psi - s / a * dpsi, a * s * psi + c * dpsi
    return split_waves(psi, dpsi, k[0])


n_ge, n_si, L_ge, L_si = 1400.0, 700.0, 30.0, 70.0
ge, si = susceptibility(n_ge, L_ge), susceptibility(n_si, L_si)
d_film = 30.0
film = ([0, ge, si], [d_film])

# Refraction from the electron response, evaluated with separate SI constants
omega = energy_eV * sc.e / sc.hbar
plasma = n_ge * 1e27 * sc.e**2 / (sc.epsilon_0 * sc.m_e * omega**2)
assert abs(plasma / -ge.real - 1) < 1e-7

# Single film: solve the boundary conditions symbolically
a0, a1, a2, ph, B0, A1, B1, T = sp.symbols("a0 a1 a2 ph B0 A1 B1 T")
sol = sp.solve([1 + B0 - A1 - B1, a0 * (1 - B0) - a1 * (A1 - B1),
                A1 * ph + B1 / ph - T, a1 * (A1 * ph - B1 / ph) - a2 * T],
               [B0, A1, B1, T], dict=True)[0]
ra, rb = (a0 - a1) / (a0 + a1), (a1 - a2) / (a1 + a2)
closed = (ra + rb * ph**2) / (1 + ra * rb * ph**2)
assert sp.simplify(sol[B0] - closed) == 0

# Single film: explicit sum over internal reflections, and thickness limits
theta_ex = 0.5
X_ex, k_ex = parratt(theta_ex, *film)
k0, k1, k2 = k_ex
r01, r12 = (k0 - k1) / (k0 + k1), (k1 - k2) / (k1 + k2)
p2 = np.exp(2j * k1 * d_film)
bounces = sum((-r01 * r12 * p2)**n for n in range(80))
series = r01 + 4 * k0 * k1 / (k0 + k1)**2 * r12 * p2 * bounces
assert abs(series - X_ex[0]) < 1e-12
assert abs(parratt(theta_ex, [0, ge, si], [0.0])[0][0]
           - (k0 - k2) / (k0 + k2)) < 1e-12
assert abs(parratt(theta_ex, [0, ge, si], [1e7])[0][0] - r01) < 1e-12

# Multilayer: direct integration of psi'' = -k^2 psi from the substrate upward
chis_m, thick_m = [0, ge, si, ge, si], [10.0, 15.0, 8.0]
ode_error = 0.0
for theta in (0.15, 0.28, 0.8):
    X, k = parratt(theta, chis_m, thick_m)
    y = np.array([1.0 + 0j, 1j * k[-1]])
    for a, d in zip(k[-2:0:-1], thick_m[::-1]):
        y = solve_ivp(lambda z, u, a=a: np.array([u[1], -a * a * u[0]]), (d, 0.0),
                      y, method="DOP853", rtol=1e-11, atol=1e-13).y[:, -1]
    inc, ref = split_waves(y[0], y[1], k[0])
    ode_error = max(ode_error, abs(ref / inc - X[0]),
                    abs(substrate_field(X, k, thick_m) * inc - 1))
assert ode_error < 1e-7

# Passivity and the bound on all ratios, for random absorbing stacks
rng = np.random.default_rng(4)
angles = np.linspace(0.02, 2.0, 300)
largest_fraction = 0.0
for _ in range(300):
    n = int(rng.integers(1, 7))
    chis = [0] + [susceptibility(rng.uniform(200, 4000), 10**rng.uniform(0, 2.5))
                  for _ in range(n + 1)]
    X, k = parratt(angles, chis, rng.uniform(1, 100, n))
    assert np.all(abs(X[0]) <= 1 + 1e-12)
    for j in range(n + 1):
        load = k[j] * (1 - X[j]) / (1 + X[j])
        assert np.all(load.real >= -1e-9 * abs(load))
        assert np.all(abs((k[j] - k[j + 1]) / (k[j] + k[j + 1])) <= 1 + 1e-12)
        frac = abs(X[j]) * k[j].real / (abs(k[j]) + k[j].imag)
        if j > 0:
            largest_fraction = max(largest_fraction, frac.max())
        assert np.all(frac <= 1 + 1e-8)

# The bound is attained: scan passive loads Y in the right half-plane
kg = wave_numbers(0.25, [ge])[0]
rho, phi = np.meshgrid(np.logspace(-2, 2, 401), np.linspace(-np.pi/2, np.pi/2, 401))
Y = abs(kg) * rho * np.exp(1j * phi)
scan_max = abs((kg - Y) / (kg + Y)).max()
assert abs(scan_max / ((abs(kg) + kg.imag) / kg.real) - 1) < 1e-6

# Guided mode: an internal ratio above one
th_g = np.linspace(0.225, 0.31, 8001)
guide_d = [20.0, 50.0]
Xg, kk = parratt(th_g, [0, ge, si, ge], guide_d)
ig = int(np.argmax(abs(Xg[1])))
guide_bound = (abs(kk[1][ig]) + kk[1][ig].imag) / kk[1][ig].real
assert 2 < abs(Xg[1][ig]) <= guide_bound and abs(Xg[0][ig]) <= 1

# Thick film: field matrices overflow, recursion agrees with extended range
theta_low, d_thick = 0.1, 4000.0
Xt, kt = parratt(theta_low, [0, ge, si], [d_thick])
with np.errstate(all="ignore"):
    inc, ref = matrix_march_up(kt, [d_thick], np, np.complex128)
    matrix_ratio = ref / inc
assert not np.isfinite(matrix_ratio)
inc, ref = matrix_march_up(kt, [d_thick], mp, mp.mpc)
assert abs(complex(ref / inc) - Xt[0]) < 1e-12
overflow_d = np.log(np.finfo(float).max) / kt[1].imag

# Medium film: downward marching loses the field, the ratio formula keeps it
d_mid = 150.0
Xm, km = parratt(theta_low, [0, ge, si], [d_mid])
inc, ref = matrix_march_up(km, [d_mid], mp, mp.mpc)
assert abs(complex(ref / inc) - Xm[0]) < 1e-12
up_inc, up_ref = matrix_march_up(km, [d_mid], np, np.complex128)
assert abs(up_ref / up_inc - Xm[0]) < 1e-12
true_field = complex(1 / inc)
c, s = np.cos(km[1] * d_mid), np.sin(km[1] * d_mid)
down_field = c * (1 + Xm[0]) + s / km[1] * 1j * km[0] * (1 - Xm[0])
err_down = abs(down_field / true_field - 1)
err_ratio = abs(substrate_field(Xm, km, [d_mid]) / true_field - 1)
assert err_ratio < 1e-10 and err_down > 1e3


def fringe_fit(chis, thick):
    """Minima of R sin^4 between 0.5 and 2 deg; fit sin^2 = c + (M lambda/2d)^2."""
    th = np.linspace(0.5, 2.0, 4001)
    f = reflectivity(th, chis, thick) * np.sin(np.radians(th))**4
    i = np.where((f[1:-1] < f[:-2]) & (f[1:-1] < f[2:]))[0] + 1
    shift = 0.5 * (f[i - 1] - f[i + 1]) / (f[i - 1] - 2 * f[i] + f[i + 1])
    minima = th[i] + shift * (th[1] - th[0])
    s2 = np.sin(np.radians(minima))**2
    trials = []
    for first in np.arange(0.5, 6.5, 0.5):
        M2 = (first + np.arange(len(i)))**2
        slope, cut = np.polyfit(M2, s2, 1)
        trials.append((np.sum((s2 - cut - slope * M2)**2), first, slope, cut))
    _, first, slope, cut = min(trials)
    return wavelength / (2 * np.sqrt(slope)), cut, first, minima


def critical(two_delta):
    return np.degrees(np.arcsin(np.sqrt(two_delta)))


d_fit, cut_fit, first_fit, minima = fringe_fit(*film)
d_light, cut_light, first_light, _ = fringe_fit([0, si, ge], [d_film])
assert first_fit % 1 == 0 and first_light % 1 == 0.5
assert abs(d_fit / d_film - 1) < 0.005 and abs(d_light / d_film - 1) < 0.005
assert abs(critical(cut_fit) / critical(-ge.real) - 1) < 0.03


def graded(chi_film, chi_sub, d, sigma, step):
    """Slices of an error-function profile with the same width at both interfaces."""
    n = int(round((d + 8 * sigma) / step))
    z = -4 * sigma + (np.arange(n) + 0.5) * step
    chi = chi_film * ndtr(z / sigma) + (chi_sub - chi_film) * ndtr((z - d) / sigma)
    return [0] + list(chi) + [chi_sub], [step] * n


sigma = 0.5
table = np.array([0.1, 0.2, 0.3, 0.5, 1.0, 2.0])
R_table = reflectivity(table, *film)
rough = graded(ge, si, d_film, sigma, 0.1)
R_rough = reflectivity(table, *rough)
R_fine = reflectivity(table, *graded(ge, si, d_film, sigma, 0.05))
assert np.all(abs(R_rough / R_fine - 1) < 0.01)
ks = wave_numbers(1.0, [0, si])
damp_formula = np.exp(-4 * (ks[0] * ks[1]).real * sigma**2)
damp_sliced = (reflectivity(1.0, *graded(si, si, 0.0, sigma, 0.05))
               / reflectivity(1.0, [0, si], []))
assert abs(damp_sliced / damp_formula - 1) < 0.02
d_rough = fringe_fit(*rough)[0]

n_oxide, d_oxide = 1000.0, 1.5
oxide = ([0, susceptibility(n_oxide, 40.0), ge, si], [d_oxide, d_film])
R_oxide = reflectivity(table, *oxide)
d_with_oxide = fringe_fit(*oxide)[0]
ge_low = complex(0.96 * ge.real, ge.imag)
R_low = reflectivity(table, [0, ge_low, si], [d_film])
R_p = reflectivity(table, *film, pol="p")
th_min = minima[np.argmin(abs(minima - 1.0))]
fwhm = 0.02
u = np.linspace(-4, 4, 801)
w = np.exp(-u**2 / 2)
width = fwhm / np.sqrt(8 * np.log(2))
smear = np.sum(w * reflectivity(th_min + width * u, *film)) / w.sum()
beam_mm, sample_mm = 0.1, 20.0


def row(values, fmt=".4e"):
    return " ".join(format(v, fmt) for v in values)


print(f"photon energy {energy_eV/1e3:.3f} keV, wavelength {wavelength:.5f} nm")
print(f"vacuum wave number {K:.4f} 1/nm")
print(f"electron density film, substrate: {n_ge:.0f}, {n_si:.0f} 1/nm^3")
print(f"attenuation length film, substrate: {L_ge:.0f}, {L_si:.0f} um")
print(f"delta film, substrate: {-ge.real/2:.4e}, {-si.real/2:.4e}")
print(f"beta film, substrate: {ge.imag/2:.4e}, {si.imag/2:.4e}")
print(f"critical angle film, substrate: {critical(-ge.real):.4f}, "
      f"{critical(-si.real):.4f} deg")
print(f"film thickness {d_film:.1f} nm; worked angle {theta_ex:.2f} deg")
print(f"k vacuum {k0.real:.6f} 1/nm")
print(f"k film {k1:.6f} 1/nm")
print(f"k substrate {k2:.6f} 1/nm")
print(f"r vacuum/film {r01:.6f}")
print(f"r film/substrate {r12:.6f}")
print(f"round-trip factor p^2 {p2:.6f}")
print(f"X_0 {X_ex[0]:.6f}; R {abs(X_ex[0])**2:.5e}")
print("angles (deg):", row(table, ".1f"))
print("R ideal film:", row(R_table))
print(f"largest ODE-recursion difference {ode_error:.1e}")
print(f"random stacks: largest internal |X|/bound {largest_fraction:.4f}")
print(f"waveguide Ge/Si/Ge: top {guide_d[0]:.0f} nm, core {guide_d[1]:.0f} nm")
print(f"waveguide peak at {th_g[ig]:.4f} deg: |X_1| {abs(Xg[1][ig]):.3f}, "
      f"bound {guide_bound:.3f}")
print(f"waveguide R at that angle {abs(Xg[0][ig])**2:.4f}")
print(f"thick film {d_thick/1e3:.1f} um at {theta_low:.1f} deg: "
      f"Im k {kt[1].imag:.5f} 1/nm")
print(f"thick film exponent Im(k)d {kt[1].imag*d_thick:.1f}; "
      f"R by recursion {abs(Xt[0])**2:.6f}")
print(f"matrix ratio finite in double precision: {bool(np.isfinite(matrix_ratio))}")
print(f"thickness where exp(Im k d) overflows {overflow_d/1e3:.3f} um")
print(f"intensity penetration depth 1/(2 Im k) {1/(2*kt[1].imag):.3f} nm")
print(f"{d_mid:.0f} nm film: Im(k)d {km[1].imag*d_mid:.2f}, "
      f"substrate field {abs(true_field):.3e} (incident = 1)")
print(f"relative field error: downward march {err_down:.1e}, ratios {err_ratio:.1e}")
print(f"fringe minima used {len(minima)}, first order M {first_fit:.1f}")
print("first three minima (deg):", row(minima[:3], ".4f"))
print(f"fringe fit: d {d_fit:.3f} nm, critical angle {critical(cut_fit):.4f} deg")
print(f"light film on dense substrate: first M {first_light:.1f}, d {d_light:.3f} nm")
print(f"graded interfaces, sigma {sigma:.1f} nm: R/R_ideal", row(R_rough/R_table, ".4f"))
print(f"graded interfaces: fringe-fit thickness {d_rough:.3f} nm")
print(f"bare-substrate damping at 1 deg: sliced {damp_sliced:.4f}, "
      f"formula {damp_formula:.4f}")
print(f"oxide {d_oxide:.1f} nm, {n_oxide:.0f} 1/nm^3, attenuation length 40 um")
print("oxide: R/R_ideal", row(R_oxide / R_table, ".4f"))
print(f"oxide: apparent thickness from misnumbered fringes {d_with_oxide:.3f} nm")
print("film density -4 %: R/R_ideal", row(R_low / R_table, ".4f"))
print(f"film density -4 %: critical angle {critical(-ge_low.real):.4f} deg")
print("p polarisation: R/R_ideal", row(R_p / R_table, ".5f"))
print(f"resolution FWHM {fwhm:.2f} deg: R at minimum {th_min:.4f} deg "
      f"times {smear/reflectivity(th_min, *film):.3f}")
print(f"beam {beam_mm:.1f} mm, sample {sample_mm:.0f} mm: full footprint fits above "
      f"{np.degrees(np.arcsin(beam_mm/sample_mm)):.3f} deg")
print("success")
```

It prints:

```
photon energy 8.050 keV, wavelength 0.15402 nm
vacuum wave number 40.7952 1/nm
electron density film, substrate: 1400, 700 1/nm^3
attenuation length film, substrate: 30, 70 um
delta film, substrate: 1.4894e-05, 7.4472e-06
beta film, substrate: 4.0854e-07, 1.7509e-07
critical angle film, substrate: 0.3127, 0.2211 deg
film thickness 30.0 nm; worked angle 0.50 deg
k vacuum 0.356001 1/nm
k film 0.277789+0.002448j 1/nm
k substrate 0.319296+0.000913j 1/nm
r vacuum/film 0.123386-0.004338j
r film/substrate -0.069498+0.002962j
round-trip factor p^2 -0.495612-0.707007j
X_0 0.159414+0.042218j; R 2.71953e-02
angles (deg): 0.1 0.2 0.3 0.5 1.0 2.0
R ideal film: 9.8166e-01 9.5540e-01 8.2065e-01 2.7195e-02 1.4324e-03 8.1195e-05
largest ODE-recursion difference 1.1e-11
random stacks: largest internal |X|/bound 0.9943
waveguide Ge/Si/Ge: top 20 nm, core 50 nm
waveguide peak at 0.2609 deg: |X_1| 4.433, bound 44.467
waveguide R at that angle 0.8173
thick film 4.0 um at 0.1 deg: Im k 0.21099 1/nm
thick film exponent Im(k)d 844.0; R by recursion 0.981665
matrix ratio finite in double precision: False
thickness where exp(Im k d) overflows 3.364 um
intensity penetration depth 1/(2 Im k) 2.370 nm
150 nm film: Im(k)d 31.65, substrate field 1.376e-14 (incident = 1)
relative field error: downward march 2.8e+11, ratios 3.4e-16
fringe minima used 11, first order M 3.0
first three minima (deg): 0.5411 0.6665 0.7993
fringe fit: d 29.999 nm, critical angle 0.3131 deg
light film on dense substrate: first M 3.5, d 29.998 nm
graded interfaces, sigma 0.5 nm: R/R_ideal 0.9998 0.9995 0.9974 0.9099 0.6191 0.1344
graded interfaces: fringe-fit thickness 29.991 nm
bare-substrate damping at 1 deg: sliced 0.6098, formula 0.6100
oxide 1.5 nm, 1000 1/nm^3, attenuation length 40 um
oxide: R/R_ideal 0.9993 0.9984 0.9973 0.6012 0.3441 0.1583
oxide: apparent thickness from misnumbered fringes 32.618 nm
film density -4 %: R/R_ideal 0.9988 0.9964 0.9377 0.7975 0.9010 0.9034
film density -4 %: critical angle 0.3064 deg
p polarisation: R/R_ideal 1.00000 1.00000 0.99999 0.99977 0.99885 0.99520
resolution FWHM 0.02 deg: R at minimum 0.9364 deg times 1.259
beam 0.1 mm, sample 20 mm: full footprint fits above 0.286 deg
success
```
